Thickness error at a signal extremum: the M^(-1/4) law

**1. Result**

A film thickness d is inferred from M repeated readings of a signal S(d). At d = d0 the signal has a quadratic minimum: S'(d0) = 0 and S''(d0) = κ > 0. Each reading carries independent Gaussian noise of standard deviation σ. If the true thickness is d0, the maximum-likelihood thickness has the root-mean-square (rms) error

  δ_rms = (2π)^(-1/4) ℓ_M,  ℓ_M = (2σ/κ)^(1/2) M^(-1/4).  (1)

Halving the error therefore takes 16 times as many readings, where the ordinary M^(-1/2) law asks for 4 times. No other estimator escapes this rate: its worst rms error over thicknesses within about ℓ_M of the extremum is at least 0.41 ℓ_M.

The law belongs to the neighbourhood of the extremum. At a fixed distance from d0 the M^(-1/2) law returns once M is large enough, provided the slope of S is not zero there and it is known on which side of d0 the film lies.

**2. Model and Fisher information**

Let x = d − d0. The readings are

  y_j = S(d) + σ ε_j,  j = 1, …, M,

with independent standard normal ε_j. The curve S and the noise σ are known, including the extreme value S0 = S(d0). It is also known that x ≥ 0. Near the extremum

  S = S0 + κx²/2.  (2)

For a maximum, reverse the sign of the signal and of the readings. Lengths are in nm and the signal is dimensionless.

Up to a constant, the log-likelihood is −Σ(y_j − S)²/(2σ²). Its derivative with respect to d, the score, is S' Σ(y_j − S)/σ². The sum has variance Mσ², so the mean squared score, which is the Fisher information, is

  I = S'² Mσ²/σ⁴ = M S'²/σ² = M κ²x²/σ².  (3)

The last form uses S' = κx from (2). The information vanishes at x = 0 for every M.

This does not depend on Gaussian noise. If the law of a reading depends on d only through S, and is differentiable in S, the chain rule gives ∂ln p/∂d = S' ∂ln p/∂S. The information about d is then S'² times the information about S, and it vanishes with S' whenever the latter is finite.

Zero information shows that the usual 1/√I estimate fails, but it does not supply the exponent. That comes from the shape of the curve, combined with the M^(-1/2) precision with which independent readings with smooth noise fix the signal. Were the signal to rise as c x^q, a signal uncertainty σ/√M would correspond to x of order (σ/c)^(1/q) M^(-1/(2q)). The quadratic case q = 2 gives M^(-1/4).

**3. The estimator and its error at the extremum**

With the mean reading ȳ, the sum of squares splits as

  Σ(y_j − S)² = Σ(y_j − ȳ)² + M(ȳ − S)²,

because the cross term contains Σ(y_j − ȳ) = 0. The first part does not depend on d. Maximizing the likelihood therefore means bringing S as close to ȳ as possible with x ≥ 0. If ȳ ≥ S0, equation (2) can be solved with S = ȳ. If ȳ < S0, the closest attainable signal is S0 itself, at x = 0. Writing a₊ for the larger of a and 0,

  x̂ = [2(ȳ − S0)₊/κ]^(1/2).  (4)

The mean reading is ȳ = S0 + κx²/2 + σZ/√M with Z standard normal. Since 2σ/(κ√M) = ℓ_M²,

  x̂ = [(x² + ℓ_M² Z)₊]^(1/2).  (5)

Now set x = 0. Then x̂² = ℓ_M² Z₊, and

  ⟨Z₊⟩ = ∫₀^∞ z exp(−z²/2) dz/√(2π) = 1/√(2π).

Hence ⟨x̂²⟩ = ℓ_M²/√(2π), whose square root is (1).

The whole error distribution has this scale. For t ≥ 0, x̂ ≤ tℓ_M is the same event as Z ≤ t², so

  P(x̂ ≤ tℓ_M) = Φ(t²),  (6)

where Φ is the normal distribution function. At t = 0 this equals 1/2: half of all series return d0 itself. The median error is therefore zero and is a poor measure of typical error. The 68.27% quantile is 0.689 ℓ_M, close to the rms value 0.632 ℓ_M.

The order of operations matters. Average the readings first, then invert once. If each reading is inverted separately, its estimate at x = 0 is never negative and is positive half the time. Its expectation is a positive multiple of ℓ_1, and averaging such estimates converges to that wrong value.

**4. Away from the extremum**

Let u = x/ℓ_M. From (5) the rms error is ℓ_M g(u), with

  g²(u) = ⟨{[(u² + Z)₊]^(1/2) − u}²⟩.  (7)

For u ≫ 1 clipping is rare and the root can be expanded: (u² + Z)^(1/2) ≈ u + Z/(2u). The error is then

  ℓ_M Z/(2u) = ℓ_M² Z/(2x) = σZ/(κx√M).  (8)

Its rms value is σ/(κx√M) = 1/√I, the ordinary law. The change of regime lies near x = ℓ_M. Raising this to the fourth power gives x⁴ = (2σ/κ)²/M, or

  M* = (2σ/(κx²))².  (9)

For M below M* the error remains of order ℓ_M, but it approaches the value (1) slowly: it is 16% lower at M = M*, 19% lower at M*/100 and still 9% lower at M*/10⁴. For M well above M* the error falls as M^(-1/2). The closer the film is to d0, the later this happens.

For small u, the Cramér–Rao value 1/√I = ℓ_M/(2u) grows without limit, whereas the actual error stays finite. There is no contradiction: that value bounds unbiased estimators, and (4) is biased, through the condition x̂ ≥ 0 and through the curvature of the square root. It should not be quoted as the uncertainty here.

On the parabola (2), the error is bounded for every x ≥ 0. For nonnegative a and b,

  (√a − √b)² ≤ |√a − √b|(√a + √b) = |a − b|.

Take a = (u² + Z)₊ and b = u². Clipping at zero can only bring u² + Z closer to u², so |a − b| ≤ |Z|. Therefore

  g² ≤ ⟨|Z|⟩ = √(2/π),  g ≤ 0.893.  (10)

**5. Why another estimator cannot restore M^(-1/2)**

A rule that always answers d0 has no error when x = 0. A lower bound must therefore consider more than one thickness. Compare x = 0 with x = a = uℓ_M, and let p_0 and p_a be the joint densities of the readings. For any estimator T of x,

  ⟨T²⟩_0 + ⟨(T − a)²⟩_a ≥ ∫ min(p_0, p_a)[T² + (T − a)²].

The bracket equals 2(T − a/2)² + a²/2, so it is at least a²/2. The remaining integral of min(p_0, p_a) is the overlap of the two laws. The ratio p_a/p_0 depends on the readings only through ȳ, so the overlap is that of two normal laws for ȳ. In units of their standard deviation σ/√M, their centres are separated by

  (κa²/2)(√M/σ) = a²/ℓ_M² = u².

Two such laws cross halfway between their centres, and each contributes a tail Φ(−u²/2). The overlap is 2Φ(−u²/2), and the sum of the two mean-square errors is at least a²Φ(−u²/2). The larger is at least half the sum:

  worst mean-square error ≥ ℓ_M² (u²/2) Φ(−u²/2).  (11)

The right side is largest at u = 1.226, where its square root is 0.412 ℓ_M. With (10), the best attainable worst-case rms error over x ≥ 0 on the parabola (2) lies between 0.412 ℓ_M and 0.893 ℓ_M. Both limits fall as M^(-1/4). The upper one is not tight: evaluated for u from 0 to 6, the error of (4) is largest at u = 0, where it is 0.632 ℓ_M.

**6. When the side is unknown**

The parabola (2) gives the same signal at +x and −x. The readings then have the same law in both cases, and so does any estimator T computed from them. Adding the two mean-square errors,

  ⟨(T − x)²⟩ + ⟨(T + x)²⟩ = 2⟨T²⟩ + 2x² ≥ 2x².

At least one of the two rms errors is |x| or more, whatever M is. Repetition cannot resolve the side; process knowledge or a second, different signal can.

**7. Example: a Ga2O3 film on silicon**

A transparent film of index n is read at normal incidence at wavelength λ. Let r1 and r2 be the amplitude reflection coefficients of the air–film and film–silicon interfaces, with silicon taken as lossless, and let φ = 4πnd/λ. Summing the multiple reflections gives

  r = (r1 + r2 e^(−iφ))/(1 + r1r2 e^(−iφ)).

The squared modulus of the denominator is D = 1 + r1²r2² + 2r1r2 cos φ, and that of the numerator is r1² + r2² + 2r1r2 cos φ. Their difference is A = (1 − r1²)(1 − r2²), so the reflectance is

  R = 1 − A/D.  (12)

Since dR/dφ = A D'/D² and D' = −2r1r2 sin φ, the slope vanishes at φ = π, which is d0 = λ/(4n). There D = (1 − r1r2)² and D'' = 2r1r2. The term containing D'² drops out of the second derivative, leaving A D''/D². Converting from φ to d,

  κ = (4πn/λ)² · 2r1r2(1 − r1²)(1 − r2²)/(1 − r1r2)⁴.  (13)

Rough typical indices are n = 1.90 for the film and 3.88 for silicon at λ = 633 nm. Then

  r1 = (1 − 1.90)/(1 + 1.90) = −0.310,
  r2 = (1.90 − 3.88)/(1.90 + 3.88) = −0.343,
  d0 = 633/(4 × 1.90) = 83.3 nm.

The product r1r2 is positive, so this is a minimum. Its reflectance is R0 = 0.00130, and (13) gives κ = 3.783×10⁻⁴ nm⁻². A second difference of the reflectance from a layer-matrix calculation gives the same four digits. With a chosen noise σ = 5×10⁻⁴ per reading,

  ℓ_1 = [2 × 5×10⁻⁴/(3.783×10⁻⁴)]^(1/2) = 1.626 nm,
  δ_rms = 0.6316 × 1.626 × M^(-1/4) = 1.03 M^(-1/4) nm.

The readings are background-subtracted, so they may be negative. At x = ℓ_1 the true rise of the reflectance is 0.08% smaller than the parabola's, so (2) is ample at that distance. Farther out it is not: at x = 5 nm, (4) reads 0.019 nm too low, against a random error of 0.004 nm at M = 4096. At the reflectance maximum, d = 2d0, the slope vanishes again with a smaller curvature, and the error there is 0.97 ℓ_M, above the parabola's bound (10).

For each M, 8000 series of readings were simulated and inverted with the full reflectance curve. The rms errors at d0 were:

  M = 16: 0.516 nm; equation (1) gives 0.513 nm
  M = 256: 0.258 nm; equation (1) gives 0.257 nm
  M = 4096: 0.126 nm; equation (1) gives 0.128 nm

The exponent between the first and last values is −0.254. The series at M = 4096 also returned x̂ = 0 in a fraction 0.518 of cases instead of 0.5. The standard error of that fraction is (0.25/8000)^(1/2) = 0.0056, so the excess is about three standard errors. The symmetry of the noise requires 1/2 at every M. An unusually large sampling fluctuation is the likely cause, though no second sample was drawn to confirm it. Too few positive deviations also lower the rms, in the direction seen.

At x = 0.5 nm, equation (9) gives M* = 112. The simulated error is 0.426 nm at M = 16, below the Cramér–Rao value of 0.661 nm. The mean of x̂ is only 0.03 ℓ_M too low there, but it follows x with a slope of 0.60 instead of 1. The bound for a biased estimator, (bias)² + (slope)²/I for the mean-square error, then gives 0.40 nm. At M = 256 the simulated error is 0.195 nm against a Cramér–Rao value of 0.165 nm. At M = 4096 it is 0.0419 nm against 0.0413 nm, and the ordinary law has nearly been reached.

A second colour avoids the vanishing slope. At 532 nm, with rough indices 1.92 and 4.15, the same film lies on a slope. The information per reading is 202 nm⁻², so the error is 1/√(202M) = 0.070 M^(-1/2) nm. At M = 256 this is 0.0044 nm, against 0.257 nm in red. The comparison holds σ fixed and takes all indices as known. The green reflectance is 0.058, so counting noise (Section 8) would be 6.7 times larger than in red; for 10⁵ incident photons per reading and M = 256 the errors would be 0.0067 nm against 0.12 nm. It concerns random error only: since the signal depends mainly on the product nd, a film-index error of 0.01 would shift the green result by roughly 0.4 nm, whatever M is. An unmodelled 1.5 nm interfacial oxide of index 1.46 would shift it by 1.7 nm, and a neglected silicon extinction coefficient of 0.045 by 0.3 nm. It also requires enough prior knowledge to select the rising branch of the green curve.

**8. Counting noise**

Suppose that N photons are incident per reading and detection is limited by counting. The reflected count has mean and variance NR, so the reflectance from one reading has standard deviation (R/N)^(1/2). Near the minimum this is nearly constant, and σ in (1) becomes (R0/N)^(1/2), provided the total count MNR0 is large enough for the normal approximation. This condition is hard to meet at a deep null: a film index of 1.97, close to √3.88, gives R0 of about 10⁻⁸, so that with N = 10⁵ the total count is only about 0.02 at M = 16, where the rms error is 0.6 of the value (1). Poisson sums come within about 5% of (1) once that count exceeds about 0.3, although the error distribution (6) needs a larger count. In the limit R0 = 0 the information MN R'²/R equals 2κMN at every x > 0 within the range of (2) and does not vanish as x → 0, so the M^(-1/4) law does not apply there. For the film of Section 7 (n = 1.90) and N = 10⁵,

  σ = (0.00130/10⁵)^(1/2) = 1.14×10⁻⁴.

Sums over the Poisson distribution give rms errors of 0.245 nm at M = 16 and 0.0613 nm at M = 4096. The ratio is 4 for 256 times the readings, as M^(-1/4) requires.

**9. Offsets and the real film**

A signal that reads too high by a constant b > 0, or an assumed S0 that is too low by b, adds 2b/κ under the root in (4). As M grows, the estimate at x = 0 tends to

  x_b = (2b/κ)^(1/2).  (14)

A negative offset has the opposite effect: for large M, films with x up to (2|b|/κ)^(1/2) are all reported as d0. The random error (1) equals x_b when σ/√(2πM) = b, that is, at

  M_b = (σ/b)²/(2π).  (15)

For b = 10⁻⁴, x_b is 0.73 nm and M_b is 25/(2π), about 4. For a film at d0, zero stability then matters more than repetition beyond a few readings. For x well above ℓ_M and x_b the offset error is b/(κx) and the random error σ/(κx√M), so they are equal at M = (σ/b)², which is 25 here.

Real films also depart from the assumed optical stack. The following reflectance changes were calculated at d = d0 and converted to the length (2|ΔR|/κ)^(1/2):

- film index higher by 0.01: ΔR = −3.1×10⁻⁴, or 1.29 nm;
- interfacial oxide of 1.5 nm and index 1.46: +5.6×10⁻⁴, or 1.71 nm;
- thickness spread of 0.5 nm rms within the spot: +4.7×10⁻⁵, or 0.50 nm;
- silicon extinction coefficient 0.02: +7.1×10⁻⁶, or 0.19 nm;
- silicon index higher by 3×10⁻⁴, a rough allowance for 1 K: +2.8×10⁻⁶, or 0.12 nm;
- incidence at 2° instead of 0°: +6×10⁻⁸, or 0.02 nm.

The indices used are ordinary rough values, but the index of Ga2O3 depends on deposition and, in birefringent crystalline films, on polarization. Among the effects listed, the film index and the oxide give the largest reflectance changes. The list assumes a nearly collimated, monochromatic beam. The angular shift of the minimum grows about as the square of the angle, from +0.014 nm at 2° to +0.35 nm at 10°; a uniformly filled cone of numerical aperture 0.25 gives +0.36 nm. A positive shift puts a film at d0 on the thin side of the actual minimum: with this cone a film at d0 is reported as x = 0.54 nm and one at x = 1 nm as 0.75 nm. A source bandwidth of 10 nm (full width at half maximum, indices held fixed) imitates x = 0.56 nm for a Gaussian line and 0.38 nm for a flat-topped one; a line with broad wings gives more. For large M the unmodelled oxide moves the result at d0 by about 1.7 nm, more than the single-reading rms error of 1.03 nm. The higher film index lowers the reflectance instead: a film at d0 is still reported as d0, but so are slightly thicker films. An index lower by 0.01 acts the other way: ΔR = +4.4×10⁻⁴, the minimum moves by +0.44 nm, and a film at d0 is reported as x = 1.5 nm. Two polarization indices 1.90 ± 0.015 in unpolarized light report it as x = 0.88 nm. Neither the reflectance changes nor the equivalent lengths can simply be added. The oxide moves the minimum by −1.69 nm, the higher film index by −0.44 nm and the silicon extinction by −0.18 nm. Since the signal is quadratic in the distance from the minimum, such shifts give cross terms: the higher index and the oxide together change the reflectance at d0 by +5.3×10⁻⁴, not by the sum +2.4×10⁻⁴. The oxide and extinction entries come mostly from this shift, because the depth of the minimum changes by only 1.3×10⁻⁵ and 1.3×10⁻⁶. Their errors therefore persist away from d0: 1.70 nm and 0.18 nm at x = 3 nm. The 0.50 nm entry follows directly from (2): a spread s raises the mean signal by κs²/2, which imitates x = s.

**10. Use in an instrument**

1. Determine S0 on a reference film at the extremum. If this takes M_r independent readings of the same noise σ, the variance of ȳ − S0 is σ²(1/M + 1/M_r). In (1), replace M by 1/(1/M + 1/M_r), which never exceeds M_r. More readings of the sample alone cannot pass that limit. A reference that lies a distance x_r from the extremum gives an S0 too high by κx_r²/2, a negative offset: the noise-free estimate becomes [(x² − x_r²)₊]^(1/2), so x_r = 0.5 nm reports x = 1 nm as 0.87 nm. The reference fixes S0 only; a shift in the position of the minimum, such as an unmodelled oxide causes, remains in the inferred thickness.

2. Average the sample readings and apply (4), or invert the full curve on the known branch.

3. Do not report zero uncertainty when x̂ = 0. With S0 known, an upper limit for x is

  x_up = [2(ȳ − S0 + zσ/√M)₊/κ]^(1/2).  (16)

For x > 0, substituting ȳ shows that x ≤ x_up is the same event as Z ≥ −z, which has probability Φ(z). At x = 0 the limit always holds. If S0 comes from M_r reference readings, M in (16) must also be replaced by 1/(1/M + 1/M_r); otherwise, for z = 1.645, M = 256 and M_r = 16, the coverage drops from 0.95 to about 0.66. The stated confidence Φ(z) is therefore met as long as the departure of the signal from (2) is small compared with σ/√M. This range shrinks as M grows; outside it, invert the full curve at ȳ + zσ/√M instead. The limit itself is zero when ȳ ≤ S0 − zσ/√M. This happens with probability at most 1 − Φ(z) and is not evidence of a perfect measurement.

4. Before extending the series, compare M with M_b for a film at d0, or with (σ/b)² for a film well away from it. If M already exceeds that number, improve the calibration or add a wavelength with a finite slope. All these counts assume independent readings. If readings k steps apart have correlation 0.9^k, the variance of a long mean is multiplied by (1 + 0.9)/(1 − 0.9) = 19 and the error (1) by about 2.1. A random-walk drift of 0.01σ per reading makes the error at d0 grow, from about 0.35 nm at M = 256 to about 0.62 nm at M = 4096. The slope suppresses a signal offset (b = 10⁻⁴ shifts the green result by 0.014 nm) but not errors in the assumed optical stack. An error of 1% in the reflectance scale shifts the green result by 0.08 nm, about 18 times its random error at M = 256; in red it gives 0.26 nm at d0 and 0.03 nm at x = 3 nm.

The output below lists the curvature, the simulated errors, the counting errors and the single reflectance changes of Section 9.

Computed values

```
red: wavelength 633 nm, film index 1.90, Si index 3.88
green: wavelength 532 nm, film index 1.92, Si index 4.15
noise per reading sigma = 5.0e-04 (reflectance)
interface amplitudes r1 = -0.3103, r2 = -0.3426
extremum thickness d0 = 83.289 nm, R0 = 0.001299
curvature kappa: formula 3.78264e-04, matrices 3.78259e-04 nm^-2
Fisher information per reading at d0 = 0.0e+00 nm^-2
same at x = 0.5 nm = 0.1430 nm^-2
same at d0 in green = 201.65 nm^-2
ell for one reading = 1.6259 nm
rms/ell = 0.6316, 68.27% quantile/ell = 0.6894
worst-case rms/ell: any estimator >= 0.4123 (from u = 1.226)
maximum likelihood: largest on grid 0.6316, proved bound 0.8932
M = 16: rms at d0 simulated 0.5157, law 0.5135 nm
  68.27% quantile 0.5741 nm, fraction at zero 0.495
  x = 0.5 nm: simulated 0.4257, theory 0.4251, Cramer-Rao 0.6610 nm
  green at d0: simulated 0.01769, Cramer-Rao 0.01761 nm
M = 256: rms at d0 simulated 0.2575, law 0.2567 nm
  68.27% quantile 0.2817 nm, fraction at zero 0.505
  x = 0.5 nm: simulated 0.1949, theory 0.1946, Cramer-Rao 0.1653 nm
  green at d0: simulated 0.00441, Cramer-Rao 0.00440 nm
M = 4096: rms at d0 simulated 0.1260, law 0.1284 nm
  68.27% quantile 0.1354 nm, fraction at zero 0.518
  x = 0.5 nm: simulated 0.0419, theory 0.0419, Cramer-Rao 0.0413 nm
  green at d0: simulated 0.00110, Cramer-Rao 0.00110 nm
simulated exponent at d0 = -0.2541, in green = -0.5011
crossover readings for x = 0.5 nm: M = 111.8
counting: 1e+05 incident photons per reading, sigma = 1.140e-04
counting rms: M=16 0.2452 nm, M=4096 0.0613 nm
neglected effects: reflectance change, equivalent thickness
  zero offset 1e-4: +1.00e-04, 0.727 nm
  film index +0.01: -3.14e-04, 1.289 nm
  Si absorption k=0.02: +7.12e-06, 0.194 nm
  1.5 nm interface oxide: +5.56e-04, 1.714 nm
  2 degree incidence: +6.16e-08, 0.018 nm
  0.5 nm rms thickness spread: +4.73e-05, 0.500 nm
  1 K, Si index +3e-4: +2.78e-06, 0.121 nm
offset bias equals noise rms at M = 3.98
departure from parabola at x = ell(M=1): -0.081 %
```
